# Why ammonia can turn titanium tetrachloride into TiN while absorbing heat

**Q:** I grow titanium nitride from TiCl$_4$ and ammonia. A calorimetric estimate tells me that the overall reaction absorbs heat, yet the film grows. What reaction should I be balancing?

**A:** Take HCl and N$_2$ as the gaseous products and write

$$\mathrm{TiCl_4}+a\,\mathrm{NH_3}\rightarrow \mathrm{TiN(s)}+b\,\mathrm{HCl}+c\,\mathrm{N_2}.$$

Chlorine gives $b=4$. Hydrogen gives $3a=b$, so $a=4/3$. Nitrogen gives $a=1+2c$, so $c=1/6$. No freedom is left once these products are chosen.

This is more than ligand exchange. Titanium goes from oxidation state $+4$ to $+3$, taking up one electron. One third of a nitrogen atom goes from $-3$ to $0$ and supplies it. Ammonia is therefore both the nitrogen source and the reductant.

Let $\nu_i$ be the coefficients, positive for products. The number of gas molecules changes by

$$\Delta n=4+\tfrac16-1-\tfrac43=\tfrac{11}{6}.$$

**Q:** How much heat does it absorb?

**A:** Enthalpy is a state function, so I may take the reactants apart into elements and build the products from them. The elements cancel, leaving $\Delta H^\circ=\sum_i\nu_i h_i$, with $h_i$ the formation enthalpies. I use rounded tabulated values at 298.15 K and 1 bar, per TiN formula unit. They are inputs; nothing below derives them.

The products contribute $-3.500+4(-0.957)+0=-7.328$ eV. The reactants contribute $-7.910+\tfrac43(-0.476)=-8.545$ eV. The difference is $1.217$ eV, or with unrounded entries

$$\Delta H^\circ=1.218\ \text{eV}\quad(117.5\ \text{kJ/mol}).$$

Forming TiN and four HCl molecules does not pay for taking apart TiCl$_4$ and the ammonia.

**Q:** Then why does it go at all?

**A:** At constant temperature and pressure, the surroundings must supply the heat $\Delta H$. Their entropy changes by $-\Delta H/T$, and the total entropy changes by

$$\Delta S-\frac{\Delta H}{T}=-\frac{\Delta G}{T},\qquad \Delta G=\Delta H-T\Delta S .$$

The second law requires this total to be positive, which allows heat uptake if $T\Delta S>\Delta H$. With tabulated standard entropies, in meV/K, the products have $0.313+4(1.937)+\tfrac16(1.986)=8.392$ and the reactants $3.661+\tfrac43(1.998)=6.325$. Hence $\Delta S^\circ=2.067$ meV/K.

At 298.15 K, $T\Delta S^\circ=0.616$ eV, about half of what is needed, and $\Delta G^\circ=+0.601$ eV. If $\Delta H^\circ$ and $\Delta S^\circ$ are held at their 298.15 K values, $\Delta G^\circ$ falls linearly with temperature and vanishes at

$$T^*=\frac{\Delta H^\circ}{\Delta S^\circ}=\frac{1.218}{2.067\times10^{-3}}\ \text{K}\approx 589\ \text{K}\quad(316\ ^\circ\text{C}).$$

**Q:** People say the entropy rises because gas is produced. Can you show that, rather than infer it from the total?

**A:** Yes, by computing the entropy of each kind of motion. I use atomic units, $\hbar=1$, and keep $k$ for Boltzmann's constant. A molecule of mass $m$ in a cube of side $L$ has energies $\pi^2n^2/(2mL^2)$ along each axis. When many levels are populated, the sum over $n$ becomes an integral:

$$\sum_{n\ge1}e^{-\pi^2n^2/(2mL^2kT)}\simeq\frac12\sqrt{\frac{2mL^2kT}{\pi}}=L\sqrt{\frac{mkT}{2\pi}} .$$

Three axes give $q=V(mkT/2\pi)^{3/2}$. For $N$ identical molecules in a dilute gas the partition function is $q^N/N!$. With $\ln N!\simeq N\ln N-N$, the free energy is $F=-NkT[\ln(q/N)+1]$. Since $S=-(\partial F/\partial T)_V$ and $T\,\partial\ln q/\partial T=3/2$,

$$\frac{S}{N}=k\left[\ln\frac qN+1+\frac32\right].$$

Inserting $V/N=kT/p$ gives

$$s_{\rm tr}=k\left\{\ln\left[\left(\frac{mkT}{2\pi}\right)^{3/2}\frac{kT}{p}\right]+\frac52\right\}.$$

For HCl at 298.15 K and 1 bar this is $18.4866\,k$. Summing the box levels explicitly gives the same printed value.

**Q:** And the rotations and vibrations?

**A:** For a linear molecule with moment of inertia $I$, put $B=1/(2I)$. The levels $BJ(J+1)$ have weight $2J+1$. For $kT\gg B$, the substitution $y=J(J+1)$ turns the sum into $\int_0^\infty e^{-By/kT}dy=kT/B$. Dividing by the symmetry number $\sigma$, which removes equivalent orientations, gives $q_{\rm rot}=kT/(\sigma B)$.

For a nonlinear molecule, the three angular-momentum integrals give $\prod_i\sqrt{2\pi I_ikT}$ and the orientations give $8\pi^2$. Dividing by $(2\pi)^3\sigma$ and using $I_i=1/(2B_i)$,

$$q_{\rm rot}=\frac{8\pi^2}{(2\pi)^3\sigma}\prod_{i=1}^3\sqrt{\frac{\pi kT}{B_i}}=\frac{\sqrt\pi}{\sigma}\prod_{i=1}^3\sqrt{\frac{kT}{B_i}} .$$

The entropy is $k\ln q_{\rm rot}+u/T$, with mean energy $u=kT$ for the linear and $3kT/2$ for the nonlinear rotor.

A harmonic vibration of frequency $\omega$ has, measured from its ground state, $q=1/(1-e^{-x})$ with $x=\omega/kT$, and mean energy $kTx/(e^x-1)$. Therefore

$$s_{\rm vib}=k\left[\frac{x}{e^x-1}-\ln(1-e^{-x})\right].$$

With rounded molecular geometries and wavenumbers, these formulas give total entropies of 3.663, 1.996, 1.936 and 1.985 meV/K for TiCl$_4$, NH$_3$, HCl and N$_2$. Each lies within 0.003 meV/K of the tabulated entry, so the decomposition describes the same entropies that entered $T^*$.

**Q:** What does the decomposition say?

**A:** At 298.15 K and 1 bar, the contributions to the reaction entropy are

- translation: $+2.833$ meV/K
- rotation: $-0.297$ meV/K
- vibration: $-0.787$ meV/K
- solid TiN: $+0.313$ meV/K

They add to 2.062 meV/K from the rounded entries, 2.063 unrounded. Translation exceeds the whole gain. Without it the sum would be $-0.770$ meV/K, and an endothermic reaction with negative entropy change has no temperature at which $\Delta G^\circ$ becomes negative.

Translational entropy also depends on mass, so I separate mass from number. Using HCl as reference, the formula for $s_{\rm tr}$ gives

$$\sum_i\nu_i s_{{\rm tr},i}=\Delta n\,s_{\rm tr}(\mathrm{HCl})+\frac32k\sum_i\nu_i\ln\frac{m_i}{m_{\rm HCl}},$$

where the sums run over gases. The first term is $\tfrac{11}{6}\times18.487\,k=2.921$ meV/K, with $k=0.08617$ meV/K. The mass term is $-0.088$ meV/K. The gain thus comes from the number of independently moving molecules.

The split depends on the reference mass and on pressure. Lowering the pressure of every gas from $p^\circ$ to $p$ adds $-k\ln(p/p^\circ)$ to each molecular entropy, and hence $-\Delta n\,k\ln(p/p^\circ)$ to the reaction entropy. Dilution strengthens the advantage of making more gas.

**Q:** You held enthalpy and entropy constant over almost 300 K. Is that safe?

**A:** Let $\Delta C_p$ be the heat capacity of products minus reactants and $T_0=298.15$ K. Then

$$\Delta H^\circ(T)=\Delta H^\circ(T_0)+\int_{T_0}^{T}\Delta C_p\,dT',$$

$$\Delta S^\circ(T)=\Delta S^\circ(T_0)+\int_{T_0}^{T}\frac{\Delta C_p}{T'}\,dT'.$$

Subtracting $T\Delta S^\circ(T)$ from the first line, and then removing the constant-data result, leaves

$$\Delta G^\circ(T)-\Delta G^\circ_{\rm const}(T)=-\int_{T_0}^{T}\left(\frac T{T'}-1\right)\Delta C_p(T')\,dT'.$$

The bracket vanishes at the upper end and grows linearly near it, so a modest $\Delta C_p$ has little effect.

For the gases I differentiate the thermal enthalpy of the molecular model. For TiN I use a Debye solid: six vibrational modes per formula unit, with a density proportional to $\omega^2$ up to a cutoff. Fitting the cutoff to the 298.15 K entropy gives a Debye temperature of 700 K. The model then predicts a heat capacity of 0.398 meV/K, against the tabulated 0.385 meV/K, about 3% too high.

The resulting model $\Delta C_p$ falls from 0.175 meV/K at 298.15 K to 0.064 meV/K at $T^*$; tabulated heat capacities give about 0.16 and 0.08 meV/K and nearly the same integral. The integral lowers $\Delta G^\circ$ there by 0.0155 eV and moves the crossover to about 582 K. An assumed error of 0.05 eV in $\Delta H^\circ$ would matter more: dividing by $\Delta S^\circ$ gives a 24 K shift. "Near 590 K" is as much as the constant data support.

**Q:** My reactor is not at 1 bar. Is 590 K still my minimum growth temperature?

**A:** No. In an ideal gas the enthalpy per molecule does not depend on pressure, while the entropy changes by $-k\ln(p_i/p^\circ)$. The chemical potential is therefore $\mu_i=\mu_i^\circ+kT\ln(p_i/p^\circ)$. The solid is taken as pure and its small pressure dependence is neglected. Summing with the coefficients,

$$\Delta G=\Delta G^\circ+kT\ln Q,$$

$$Q=\frac{(p_{\rm HCl}/p^\circ)^4(p_{\rm N_2}/p^\circ)^{1/6}}{(p_{\rm TiCl_4}/p^\circ)(p_{\rm NH_3}/p^\circ)^{4/3}} .$$

With constant $\Delta H^\circ$ and $\Delta S^\circ$, setting $\Delta G=0$ gives

$$T_Q=\frac{\Delta H^\circ}{\Delta S^\circ-k\ln Q},$$

provided the denominator is positive. If every gas is at 1 Torr, $\ln Q=\tfrac{11}{6}\ln(1/750)=-12.14$. The denominator rises to $2.067+0.08617\times12.14=3.113$ meV/K, and the crossover drops to 391 K.

**Q:** Please do it for a deposition run.

**A:** Take 673 K (400 °C), with 0.1 Torr TiCl$_4$, 1 Torr NH$_3$, 0.01 Torr HCl and 1 Torr N$_2$ carrier gas. These are rough typical values. Separating the conversion from Torr to bar,

$$\ln Q=4\ln0.01-\ln0.1+\tfrac{11}{6}\ln(1/750)$$

$$=-18.42+2.30-12.14=-28.26.$$

At this temperature $kT\ln Q=-1.639$ eV. The standard part is $1.218-673\times0.002067=-0.174$ eV from the unrounded inputs. Together

$$\Delta G=-1.812\ \text{eV}\quad\text{per TiN}.$$

With enthalpy and entropy still held at their 298.15 K values, the reaction takes up 1.218 eV of heat, but $T$ times its entropy gain at these pressures is 3.030 eV. Heat capacities would lower $\Delta G$ by a further 0.02 eV or so. Most of the driving force comes from the low pressures, chiefly that of HCl, which enters to the fourth power.

With the other settings fixed, a tenfold rise in HCl pressure costs $4kT\ln10=0.53$ eV. To bring $\Delta G$ to zero, HCl would have to rise by a factor $\exp[1.812/(4kT)]\approx2500$, to about 25 Torr. The formal crossover at the original pressures is 270 K. That extrapolates below the data temperature and ignores solid by-products, so it is not an operating limit.

**Q:** Suppose I seal the reactants in a vessel instead. Does nothing happen below $T^*$?

**A:** Some TiN can still form. Start with one TiCl$_4$ and $4/3$ NH$_3$, and let $\xi$ be the fraction converted. The amounts are $1-\xi$ of TiCl$_4$, $\tfrac43(1-\xi)$ of NH$_3$, $4\xi$ of HCl and $\xi/6$ of N$_2$, with total gas $n=\tfrac73+\tfrac{11}6\xi$.

Let one wall be a movable piston, so that the total pressure stays at $P$ as the amount of gas grows. At fixed temperature and pressure, the Gibbs energy is $G=\sum_i n_i\mu_i$. In its differential, the terms from changing chemical potentials cancel. With mole fractions $y_i=n_i/n$,

$$\sum_{\rm gases}n_i\,d\mu_i=kT\sum_{\rm gases}n_i\frac{dy_i}{y_i}=kTn\sum_{\rm gases}dy_i=0.$$

Hence $dG/d\xi=\sum_i\nu_i\mu_i=\Delta G^\circ+kT\ln Q$, and the minimum satisfies $Q=K=e^{-\Delta G^\circ/kT}$. Here

$$Q=\frac{(4\xi)^4(\xi/6)^{1/6}}{(1-\xi)\left[\frac43(1-\xi)\right]^{4/3}}\left(\frac{P}{np^\circ}\right)^{11/6}.$$

At $\xi=0$ there is no product and $Q=0$, so the first conversion lowers $G$ at any nonzero temperature. At $\xi\to1$, $Q$ diverges. Between them

$$\frac{d\ln Q}{d\xi}=\sum_{\rm gases}\frac{\nu_i^2}{n_i}-\frac{(\Delta n)^2}{n}\ge0$$

by the Cauchy–Schwarz inequality. Equality would require the same $\nu_i/n_i$ for every gas, which is impossible because reactants and products have opposite signs. Thus $\ln Q$ rises strictly and $G$ has a single minimum.

At $T^*$, $K=1$. With constant data and no solid by-product, the conversion is 38.6% at 1 bar total pressure and 98.6% at 1 Torr; heat capacities shift these to about 41% and 99%. The crossover therefore marks neither the onset nor the completion of the reaction. It marks where reactants and products, each in its standard state, balance.

**Q:** White ammonium chloride collects in my exhaust. Where is it in this account?

**A:** It is a competing fate for the HCl:

$$\mathrm{NH_3+HCl\rightarrow NH_4Cl(s)}.$$

The tabulated inputs give $\Delta H^\circ=-1.826$ eV and $\Delta S^\circ=-2.955$ meV/K. This reaction consumes gas and releases heat, so it is favoured at low temperature. With both gases at 1 bar, constant data make the salt stable below 618 K. Here constant data are less safe than for TiN: tabulated heat capacities, the salt's solid transition near 458 K and measured sublimation pressures put this limit near 637 K.

Adding it four times to the TiN reaction gives

$$\mathrm{TiCl_4}+\tfrac{16}{3}\mathrm{NH_3}\rightarrow\mathrm{TiN(s)}+4\,\mathrm{NH_4Cl(s)}+\tfrac16\mathrm{N_2}.$$

Its enthalpy is $1.218+4(-1.826)\approx-6.09$ eV and its entropy is $2.067+4(-2.955)\approx-9.75$ meV/K. With constant data its standard free energy is negative below 624 K (about 650 K with heat capacities). The gas route is favourable above 589 K, so in this constant-data model at least one route is favourable at every temperature. The 590 K crossover belongs to the route that releases HCl gas, not to TiN formation in general.

In the 1 bar vessel at $T^*$, the equilibrium product $p_{\rm NH_3}p_{\rm HCl}$ is 0.74 of its saturation value, if constant data are used, and the salt then first precipitates near 584 K. The margin, $-kT\ln0.74\approx0.015$ eV, does not survive the heat-capacity correction, which stabilises the salt by about 0.044 eV at $T^*$. With it the ratio is near 1.8 and precipitation starts near 599 K, so a real 1 bar vessel at $T^*$ would already contain salt and the salt-free vessel model fails there. On further cooling the equilibrium conversion then tends to one quarter, not to zero: the salt route needs $16/3$ NH$_3$ per TiN, and the vessel was given $4/3$.

At your process pressures, condensation requires

$$T<\frac{1.826\ \text{eV}}{[2.955+0.08617\times17.85]\times10^{-3}\ \text{eV/K}}\approx406\ \text{K},$$

where $-17.85$ is the logarithm of the two pressures in bar multiplied together. A wafer at 673 K is well above this. A cooler exhaust wall can fall below it, consistent with your deposit.

**Q:** How far can I carry these numbers over to real atomic layer deposition?

**A:** The deposition example treated all the gases as present together, at roughly chosen pressures. Atomic layer deposition doses the two reactants separately. My $\Delta G$ is then a balance over a whole cycle, with each gas valued at the pressure at which it is supplied or removed. HCl near the surface may be denser than in the pumped chamber; each factor of ten costs 0.53 eV at 673 K. A negative total does not show that either half-reaction is favourable, fast or self-limiting.

Nucleation adds a surface cost. Take a rough surface energy $\gamma=0.08$ eV/Å$^2$, a cubic lattice constant $a_0=4.24$ Å with four TiN units per cell, and a film thickness $d=10$ Å (1 nm). Each unit occupies volume $a_0^3/4$ and hence film area $a_0^3/(4d)$. Counting one free face and neglecting the interface and the replaced substrate surface, the cost is

$$\gamma\frac{a_0^3}{4d}=0.08\times\frac{4.24^3}{40}=0.152\ \text{eV per TiN}.$$

This would raise the standard crossover by 74 K, but it leaves the process free energy at about $-1.66$ eV. A closed film that thickens without roughening adds no further area.

Ammonia is also not at full equilibrium. At $T^*$, with enthalpy and entropy again held at their 298.15 K values, its standard decomposition into N$_2$ and H$_2$ has $\Delta G^\circ=-0.129$ eV per molecule (about $-0.15$ eV with heat capacities). I assumed that this reaction is kinetically blocked. If the reactor walls catalyse it, the vessel conversions above no longer apply. Solid TiCl$_4$–ammonia adducts, lower titanium chlorides and chlorine left in the film are outside the model too. The values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
Coefficients TiCl4,NH3,TiN,HCl,N2: -1 -4/3 1 4 1/6
Change in gas molecules per TiN: 1.8333
Inputs: h (eV), s (meV/K), s from molecular model (meV/K)
  TiCl4: -7.910, 3.661, 3.663
  NH3: -0.476, 1.998, 1.996
  TiN: -3.500, 0.313, not a gas
  HCl: -0.957, 1.937, 1.936
  N2: 0.000, 1.986, 1.985
Inputs NH4Cl: h -3.259 eV, s 0.980 meV/K
Input H2 entropy: 1.355 meV/K
Reaction enthalpy: 1.218 eV = 117.5 kJ/mol
Reaction entropy: 2.067 meV/K = 199.5 J/(mol K)
T*dS at 298.15 K: 0.616 eV
Standard dG at 298.15 K: 0.601 eV
Constant-data crossover: 589.1 K
HCl translation: level sum 18.4866 k, formula 18.4866 k
HCl rotation: level sum 3.9748 k, formula 3.9748 k
Entropy change, translation: 2.833 meV/K
  of which molecule count: 2.921 meV/K
  of which masses: -0.088 meV/K
Entropy change, rotation: -0.297 meV/K
Entropy change, vibration: -0.787 meV/K
Entropy change, solid TiN: 0.313 meV/K
Entropy change, model total: 2.063 meV/K
Model total without translation: -0.770 meV/K
Debye temperature fitted to TiN entropy: 700 K
TiN heat capacity: model 0.398, table 0.385 meV/K
Reaction heat capacity at 298.15 K: 0.175 meV/K
Reaction heat capacity at crossover: 0.064 meV/K
Heat-capacity shift of dG at crossover: -0.0155 eV
Crossover with heat capacities: 581.9 K
Crossover with every gas at 1 Torr: 391.2 K
Process temperature: 673 K
Process pressures (Torr): TiCl4 0.1, NH3 1.0, HCl 0.01, N2 1.0
Process ln Q: -28.26; kT ln Q: -1.639 eV
Process dG: standard -0.174 eV, actual -1.812 eV
Crossover at process pressures (extrapolated): 270.5 K
Conversion at crossover, 1 bar total: 38.6 %
Conversion at crossover, 1 Torr total: 98.6 %
NH4Cl formation: dH -1.826 eV, dS -2.955 meV/K
NH4Cl stable below, NH3 and HCl at 1 bar each: 618.0 K
NH4Cl stable below, process pressures: 406.5 K
Salt route: dH -6.087 eV, dS -9.752 meV/K
Salt route favourable below, standard pressures: 624.2 K
Salt saturation ratio in 1 bar vessel at crossover: 0.74
Assumed enthalpy error 0.05 eV moves crossover by 24 K
Film inputs: 0.08 eV/A^2, lattice 4.24 A, thickness 1 nm
First-film surface cost: 0.152 eV per TiN, shift 74 K
NH3 decomposition dG at crossover: -0.129 eV per NH3
```
